# Oscillator-strength sum rule for position-dependent mass, verified on a finite well: verification in Python

```python
"""
Result under test: for H = -(hbar^2/2) d/dz [1/m*(z)] d/dz + V(z),
    sum_f (2 m0/hbar^2)(E_f-E_i)|<f|z|i>|^2 = <i| m0/m*(z) |i>,
where f runs over all bound and continuum states.
Finite well: |z|<a has mass mw and V=0; outside, mass mb and V=V0.
Units: nm, eV, masses in m0.  H2 = hbar^2/m0 in eV nm^2.
q: wavenumber in the well, kap: decay constant, k: outer wavenumber.
"""
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq

H2 = sc.hbar**2 / sc.m_e / sc.e * 1e18
a, V0, MW, MB = 4.0, 0.25, 0.05, 0.10
STEP, KMAX = 0.1, 1000.0


def bound_states(mw, mb):
    """All bound states; parity 0 is even, 1 is odd."""
    def numbers(E):
        return np.sqrt(2*mw*E/H2), np.sqrt(2*mb*(V0-E)/H2)

    def mismatch(E, parity):
        q, kap = numbers(E)
        if parity == 0:
            return q/mw*np.sin(q*a) - kap/mb*np.cos(q*a)
        return q/mw*np.cos(q*a) + kap/mb*np.sin(q*a)

    found = []
    grid = np.linspace(1e-6, V0*(1-1e-10), 2000)
    for parity in (0, 1):
        vals = [mismatch(E, parity) for E in grid]
        for j in range(len(grid)-1):
            if vals[j]*vals[j+1] < 0:
                E = brentq(mismatch, grid[j], grid[j+1], args=(parity,),
                           xtol=1e-15, rtol=1e-14)
                q, kap = numbers(E)
                edge = np.sin(q*a) if parity else np.cos(q*a)
                inside = a + (-1)**parity*np.sin(2*q*a)/(2*q)
                norm = inside + edge**2/kap
                found.append(dict(E=E, q=q, kap=kap, parity=parity,
                                  A=1/np.sqrt(norm), B=edge/np.sqrt(norm),
                                  Pw=inside/norm))
    return sorted(found, key=lambda s: s["E"])


def wave(s, z):
    """Bound wave function at z >= 0."""
    if z < a:
        return s["A"]*(np.sin(s["q"]*z) if s["parity"] else np.cos(s["q"]*z))
    return s["B"]*np.exp(-s["kap"]*(z-a))


def slope(s, z):
    """Derivative of the bound wave function at z >= 0."""
    if z < a:
        q = s["q"]
        return s["A"]*q*(np.cos(q*z) if s["parity"] else -np.sin(q*z))
    return -s["kap"]*wave(s, z)


def full_line(g):
    """Integral over all z of an even integrand given on z >= 0."""
    opts = dict(epsabs=1e-12, epsrel=1e-11, limit=400)
    return 2*(quad(g, 0, a, **opts)[0] + quad(g, a, a+100, **opts)[0])


def inner_dipole(s, qf):
    """Integral of z*cos*sin over the well, unit amplitudes."""
    even_q, odd_q = (qf, s["q"]) if s["parity"] else (s["q"], qf)

    def J(x):
        return (np.sin(x*a) - x*a*np.cos(x*a))/x**2
    return J(odd_q+even_q) + J(odd_q-even_q)


def bound_dipole(s, f):
    c = s["kap"] + f["kap"]
    return (s["A"]*f["A"]*inner_dipole(s, f["q"])
            + 2*s["B"]*f["B"]*(a/c + 1/c**2))


def continuum(s, k, mw, mb):
    """Final energy, dipole, and amplitude data of delta(k-k') states."""
    E = V0 + H2*k**2/(2*mb)
    q = np.sqrt(2*mw*E/H2)
    if s["parity"]:
        edge, der = np.cos(q*a), -q*np.sin(q*a)
    else:
        edge, der = np.sin(q*a), q*np.cos(q*a)
    der = der*mb/mw
    scale = 1/np.sqrt(np.pi*(edge**2 + (der/k)**2))
    c = s["kap"] - 1j*k
    outer = 2*s["B"]*np.real((edge - 1j*der/k)*(a/c + 1/c**2))
    d = scale*(s["A"]*inner_dipole(s, q) + outer)
    return E, d, (scale, q, edge, der)


nodes, weights = np.polynomial.legendre.leggauss(10)
left = np.arange(int(round(KMAX/STEP)))*STEP
K_NODES = left[:, None] + STEP*(nodes+1)/2


def cumulative(values):
    return np.cumsum((values*weights).sum(axis=1)*STEP/2)


def at(cum, K):
    return cum[int(round(K/STEP))-1]


def analyse(i, states, mw, mb):
    s = states[i]
    partners = [f for f in states if f["parity"] != s["parity"]]
    fb = sum(2/H2*(f["E"]-s["E"])*bound_dipole(s, f)**2 for f in partners)
    z2b = sum(bound_dipole(s, f)**2 for f in partners)
    E, d, _ = continuum(s, K_NODES, mw, mb)
    w = E - s["E"]
    return dict(fb=fb, cont=cumulative(2/H2*w*d**2),
                z2=z2b + cumulative(d**2)[-1], m2=cumulative(w**2*d**2),
                rhs=s["Pw"]/mw + (1-s["Pw"])/mb)


# Smooth mass: double commutator for three kinetic-energy orderings.
z = sp.symbols("z", real=True)
g, u = sp.Function("g")(z), sp.Function("u")(z)   # m* = exp(g), hbar = 1
half = sp.Rational(1, 2)
for al, be, ga in ((0, -1, 0), (-1, 0, 0), (-half, 0, -half)):
    def T(v):
        def part(x, y):
            inner = sp.exp(be*g)*sp.diff(sp.exp(y*g)*v, z)
            return sp.exp(x*g)*sp.diff(inner, z)
        return -(part(al, ga) + part(ga, al))/4
    double = T(z**2*u) - 2*z*T(z*u) + z**2*T(u)
    assert sp.simplify(sp.expand(double + sp.exp(-g)*u)) == 0

# Finite well with mass mismatch.
states = bound_states(MW, MB)
assert len(states) == 2
s1, s2 = states
print(f"hbar^2/m0 = {H2:.6f} eV nm^2")
print(f"well width = {2*a:.1f} nm, barrier = {V0:.2f} eV")
print(f"well mass = {MW:.2f} m0, barrier mass = {MB:.2f} m0")
print(f"m0/mw = {1/MW:.4f}, m0/mb = {1/MB:.4f} (dimensionless)")
for n, s in enumerate(states, 1):
    assert abs(full_line(lambda x: wave(s, x)**2) - 1) < 1e-9
    Pw = 2*quad(lambda x: wave(s, x)**2, 0, a)[0]
    assert abs(Pw - s["Pw"]) < 1e-9
    print(f"state {n}: E = {s['E']:.6f} eV, q = {s['q']:.6f} 1/nm, "
          f"kappa = {s['kap']:.6f} 1/nm")
    print(f"state {n}: P_well = {s['Pw']:.6f}, "
          f"psi(a)^2 = {s['B']**2:.6f} 1/nm")

# Bound dipole: closed form, quadrature, and velocity form.
d12 = bound_dipole(s1, s2)
assert abs(d12 - full_line(lambda x: x*wave(s1, x)*wave(s2, x))) < 1e-8
velocity = H2/2*full_line(lambda x: (1/MW if x < a else 1/MB)
                          * (slope(s2, x)*wave(s1, x)
                             - wave(s2, x)*slope(s1, x)))
gap = s2["E"] - s1["E"]
assert abs(velocity - gap*d12) < 1e-8
print(f"E2-E1 = {gap:.6f} eV, |z12| = {abs(d12):.6f} nm")
print(f"(E2-E1)|z12|: length {gap*abs(d12):.6f}, "
      f"velocity {abs(velocity):.6f} eV nm")

# One continuum dipole against direct quadrature.
k_test = 0.7
_, d_test, (scale, qf, edge, der) = continuum(s1, k_test, MW, MB)


def final_wave(x):
    if x < a:
        return scale*np.sin(qf*x)
    return scale*(edge*np.cos(k_test*(x-a))
                  + der/k_test*np.sin(k_test*(x-a)))


assert abs(d_test - full_line(lambda x: x*wave(s1, x)*final_wave(x))) < 1e-8

# Sum rule, completeness, and high-energy tail for each initial state.
# The second moment is a finite low-energy part plus a term linear in K;
# its growth between two large cutoffs isolates the linear term.
r = np.sqrt(MB/MW)
print(f"r = sqrt(mb/mw) = {r:.6f}")
results = []
for i, s in enumerate(states):
    res = analyse(i, states, MW, MB)
    results.append(res)
    total = res["fb"] + res["cont"][-1]
    z2 = full_line(lambda x: x**2*wave(s, x)**2)
    tail = 4*MB*(1/MB-1/MW)**2*s["B"]**2/(np.pi*(1+r))
    missing = res["rhs"] - total
    assert abs(missing) < 1e-3
    assert abs(missing*KMAX/tail - 1) < 0.02
    assert abs(total + tail/KMAX - res["rhs"]) < 1e-5
    assert abs(res["z2"] - z2) < 1e-6
    m500, m1000 = at(res["m2"], 500), at(res["m2"], 1000)
    growth = (m1000 - m500)/500
    predicted = H2**2*(1/MB-1/MW)**2*s["B"]**2/(np.pi*(1+r))
    assert abs(growth/predicted - 1) < 0.01
    n = i + 1
    print(f"state {n}: bound f = {res['fb']:.6f}, "
          f"continuum f to K=1000/nm = {res['cont'][-1]:.6f}")
    print(f"state {n}: f-sum to K=1000/nm = {total:.6f}, "
          f"with tail = {total+tail/KMAX:.6f}")
    print(f"state {n}: <m0/m*> = {res['rhs']:.6f}")
    print(f"state {n}: <z^2> = {z2:.6f}, "
          f"sum |z_fi|^2 = {res['z2']:.6f} nm^2")
    print(f"state {n}: tail coefficient = {tail:.6f} 1/nm")
    print(f"state {n}: second moment slope = {growth:.6e}, "
          f"formula {predicted:.6e} eV^2 nm^3")
    print(f"state {n}: its finite continuum part = {2*m500-m1000:.4f} "
          f"eV^2 nm^2, ratio K=1000 to K=500: {m1000/m500:.4f}")

print("state 1: K (1/nm), E_f-V0 (eV), missing f, tail formula")
tail1 = 4*MB*(1/MB-1/MW)**2*s1["B"]**2/(np.pi*(1+r))
for K in (1, 10, 100, 1000):
    miss = results[0]["rhs"] - results[0]["fb"] - at(results[0]["cont"], K)
    print(f"  {K:5d} {H2*K**2/(2*MB):14.4f} {miss:.4e} {tail1/K:.4e}")

# Equal masses: the slow interface tail must disappear.
same = bound_states(MW, MW)
eq = analyse(0, same, MW, MW)
m10 = eq["rhs"] - eq["fb"] - at(eq["cont"], 10)
m20 = eq["rhs"] - eq["fb"] - at(eq["cont"], 20)
mis10 = results[0]["rhs"] - results[0]["fb"] - at(results[0]["cont"], 10)
assert abs(eq["fb"] + eq["cont"][-1] - 1/MW) < 1e-8
assert abs(m10) < 1e-3*abs(mis10)
assert 24 < m10/m20 < 42
print(f"equal masses: f-sum = {eq['fb']+eq['cont'][-1]:.6f}")
print(f"equal masses, ground state: missing f at K=10/nm = {m10:.4e}, "
      f"at K=20/nm = {m20:.4e}")
print(f"equal masses: ratio of the two = {m10/m20:.3f}")

# Asymmetric smooth mass and potential in a hard-wall box, sine basis.
W, N, TOP = 24.0, 140, 1.2
x, wt = np.polynomial.legendre.leggauss(700)
x, wt = x*W/2, wt*W/2
kn = np.arange(1, N+1)*np.pi/W
basis = np.sqrt(2/W)*np.sin(np.outer(kn, x+W/2))
deriv = np.sqrt(2/W)*kn[:, None]*np.cos(np.outer(kn, x+W/2))
inv_mass = 1/(0.075 + 0.025*np.tanh((x-1)/1.5))
pot = TOP*(1-np.exp(-(x/4)**4)) + 0.004*x
Hmat = H2/2*(deriv*(wt*inv_mass))@deriv.T + (basis*(wt*pot))@basis.T
energy, vec = np.linalg.eigh(Hmat)
psi = vec.T@basis
assert energy[2] < min(pot[0], pot[-1])   # tested states stay off the walls
print(f"smooth asymmetric model, barrier {TOP:.1f} eV, "
      f"{W:.0f} nm box, {N} sine functions:")
for i in range(3):
    dip = psi@(wt*x*psi[i])
    fsum = np.sum(2/H2*(energy-energy[i])*dip**2)
    average = np.sum(wt*inv_mass*psi[i]**2)
    assert abs(fsum - average) < 1e-4
    print(f"  state {i+1}: E = {energy[i]:.6f} eV, f-sum = {fsum:.6f}, "
          f"<m0/m*> = {average:.6f}")

print("done: every assertion held")
```

Printed output:

```
hbar^2/m0 = 0.076200 eV nm^2
well width = 8.0 nm, barrier = 0.25 eV
well mass = 0.05 m0, barrier mass = 0.10 m0
m0/mw = 20.0000, m0/mb = 10.0000 (dimensionless)
state 1: E = 0.045800 eV, q = 0.245164 1/nm, kappa = 0.732093 1/nm
state 1: P_well = 0.932953, psi(a)^2 = 0.049084 1/nm
state 2: E = 0.184642 eV, q = 0.492254 1/nm, kappa = 0.414178 1/nm
state 2: P_well = 0.697327, psi(a)^2 = 0.125361 1/nm
E2-E1 = 0.138842 eV, |z12| = 2.264891 nm
(E2-E1)|z12|: length 0.314463, velocity 0.314463 eV nm
r = sqrt(mb/mw) = 1.414214
state 1: bound f = 18.693618, continuum f to K=1000/nm = 0.635657
state 1: f-sum to K=1000/nm = 19.329275, with tail = 19.329534
state 1: <m0/m*> = 19.329534
state 1: <z^2> = 5.171508, sum |z_fi|^2 = 5.171508 nm^2
state 1: tail coefficient = 0.258868 1/nm
state 1: second moment slope = 3.757410e-03, formula 3.757713e-03 eV^2 nm^3
state 1: its finite continuum part = 0.0100 eV^2 nm^2, ratio K=1000 to K=500: 1.9947
state 2: bound f = -18.693618, continuum f to K=1000/nm = 35.666226
state 2: f-sum to K=1000/nm = 16.972607, with tail = 16.973268
state 2: <m0/m*> = 16.973268
state 2: <z^2> = 14.140470, sum |z_fi|^2 = 14.140470 nm^2
state 2: tail coefficient = 0.661143 1/nm
state 2: second moment slope = 9.596929e-03, formula 9.597126e-03 eV^2 nm^3
state 2: its finite continuum part = 0.2653 eV^2 nm^2, ratio K=1000 to K=500: 1.9476
state 1: K (1/nm), E_f-V0 (eV), missing f, tail formula
      1         0.3810 4.4943e-01 2.5887e-01
     10        38.0998 2.6168e-02 2.5887e-02
    100      3809.9821 2.5899e-03 2.5887e-03
   1000    380998.2111 2.5892e-04 2.5887e-04
equal masses: f-sum = 20.000000
equal masses, ground state: missing f at K=10/nm = 3.7976e-07, at K=20/nm = 1.2788e-08
equal masses: ratio of the two = 29.697
smooth asymmetric model, barrier 1.2 eV, 24 nm box, 140 sine functions:
  state 1: E = 0.116655 eV, f-sum = 15.842297, <m0/m*> = 15.842297
  state 2: E = 0.412414 eV, f-sum = 14.958418, <m0/m*> = 14.958418
  state 3: E = 0.756851 eV, f-sum = 14.890498, <m0/m*> = 14.890498
done: every assertion held
```
